# Double Counting for Hartree–Fock and GW References: a numerical check

```python
# Double counting (DC) for diagrammatic references.
# Result under test: the DC of a diagrammatic reference is the same set of
# diagrams evaluated with the local propagator and the local interaction only:
#   Hartree-Fock: U*rho_dd      GW: 2*U*rho_dd - G_dd*W_imp, W_imp = U/(1-U*P_imp)
# It differs from the local projection of the reference self-energy.
# Symbols: orbital 0 = d (correlated), 1 and 2 = ligands; v[p,q,r,s] = (pq|rs);
# rho = density matrix per spin; P = polarization; W = screened interaction;
# T = temperature, beta = 1/T; energies in eV.
import numpy as np
from scipy.optimize import brentq
from scipy.special import expit

T = 0.1
beta = 1.0 / T
n_orb, n_elec = 3, 4
h = np.array([[-1.0, -1.0, -0.8], [-1.0, 0.0, 0.3], [-0.8, 0.3, 0.5]])
U_site = np.array([4.0, 2.0, 2.0])
V_dp, V_pp, X_dp = 1.0, 0.5, 0.2
w0 = np.pi * T
z0 = 1j * w0


def interaction(onsite, v_dp, v_pp, x_dp):
    v = np.zeros((3, 3, 3, 3))
    for i in range(3):
        v[i, i, i, i] = onsite[i]
    for i, j, val in ((0, 1, v_dp), (0, 2, v_dp), (1, 2, v_pp)):
        v[i, i, j, j] = v[j, j, i, i] = val
    for j in (1, 2):
        v[0, j, 0, j] = v[0, j, j, 0] = v[j, 0, 0, j] = v[j, 0, j, 0] = x_dp
    return v


v_full = interaction(U_site, V_dp, V_pp, X_dp)
v_imp = interaction([U_site[0], 0, 0], 0, 0, 0)
U = U_site[0]


def hf_self_energy(rho, v):
    return (2 * np.einsum('pqrs,rs->pq', v, rho)
            - np.einsum('prsq,rs->pq', v, rho))


# ---------- self-consistent Hartree-Fock at fixed electron number ----------
rho = np.eye(3) * n_elec / 6
for _ in range(600):
    F = h + hf_self_energy(rho, v_full)
    eig, C = np.linalg.eigh(F)
    mu = brentq(lambda m: 2 * expit(-beta * (eig - m)).sum() - n_elec, -40, 40)
    new = (C * expit(-beta * (eig - mu))) @ C.T
    change = abs(new - rho).max()
    rho = 0.5 * rho + 0.5 * new
assert change < 1e-10
e = eig - mu
f = expit(-beta * e)
F_mu = F - mu * np.eye(3)

hf_proj = hf_self_energy(rho, v_full)[0, 0]
hf_dc = hf_self_energy(rho, v_imp)[0, 0]
hartree_out = 2 * V_dp * (rho[1, 1] + rho[2, 2])
exchange_out = -X_dp * (rho[1, 1] + rho[2, 2])
assert abs(hf_dc - U * rho[0, 0]) < 1e-12
assert abs(hf_proj - hf_dc - hartree_out - exchange_out) < 1e-10

# ---------- GW with general orbital products ----------
N_NU = 2000
nu = 2 * np.pi * T * np.arange(-N_NU, N_NU + 1)
de = e[:, None] - e[None, :]
den = 1j * nu[:, None, None] - de
for a in range(3):
    den[N_NU, a, a] = 1.0
L = (f[None, :] - f[:, None]) / den
for a in range(3):
    L[N_NU, a, a] = -beta * f[a] * (1 - f[a])
left = np.einsum('pb,qa->pqab', C, C).reshape(9, 9)
right = np.einsum('ra,sb->rsab', C, C).reshape(9, 9)
P = 2 * (left[None] * L.reshape(-1, 1, 9)) @ right.T
G_shift = np.einsum('pa,na,qa->npq', C, 1 / (z0 - 1j * nu[:, None] - e), C)


def screened_corr(v):
    vm = v.reshape(9, 9).astype(complex)
    W = np.linalg.solve(np.eye(9) - vm @ P, np.broadcast_to(vm, P.shape))
    return (W - vm).reshape(-1, 3, 3, 3, 3)


def gw_corr(Wc):
    return -T * np.einsum('nrs,nprsq->pq', G_shift, Wc)


def local_gw_corr(u):
    p_loc = P[:, 0, 0]
    return -T * np.sum(G_shift[:, 0, 0] * (u / (1 - u * p_loc) - u))


Wc = screened_corr(v_full)
S_gw = gw_corr(Wc)
half = slice(N_NU // 2, 3 * N_NU // 2 + 1)
S_half = -T * np.einsum('nrs,nprsq->pq', G_shift[half], Wc[half])
cut_error = abs(S_half - S_gw).max()
assert cut_error < 1e-4
S_dc = local_gw_corr(U)

# The lattice GW code with U on d as the only vertex must give the local GW.
S_off = gw_corr(screened_corr(v_imp))
assert abs(S_off[0, 0] - S_dc) < 1e-10
S_off[0, 0] = 0
assert abs(S_off).max() < 1e-12

# The impurity polarization follows from the local propagator alone.
x, wt = np.polynomial.legendre.leggauss(200)
tau, wt = 0.5 * beta * (x + 1), 0.5 * beta * wt
g_plus = -np.exp(-np.outer(tau, e)) @ (C[0]**2 * (1 - f))
g_minus = np.exp(np.outer(tau, e)) @ (C[0]**2 * f)
for k in (0, 1, 5):
    quad = np.sum(wt * np.exp(1j * nu[N_NU + k] * tau) * 2 * g_plus * g_minus)
    assert abs(quad - P[N_NU + k, 0, 0]) < 1e-8

# Derivative of the local ring functional, on a finite frequency set.
M = 40
wf = np.pi * T * (2 * np.arange(-M // 2, M // 2) + 1)
g_loc = (C[0]**2 / (1j * wf[:, None] - e)).sum(axis=1)


def ring_functional(g):
    p = 2 * T * np.convolve(g, g[::-1])
    return 0.5 * T * np.sum(np.log(1 - U * p) + U * p)


k0, step = M // 2, 1e-5
dg = np.zeros(M)
dg[k0] = step
slope = (ring_functional(g_loc + dg) - ring_functional(g_loc - dg)) / (2 * step)
p_set = 2 * T * np.convolve(g_loc, g_loc[::-1])
wc_set = U / (1 - U * p_set) - U
direct = -T * sum(g_loc[j] * wc_set[k0 - j + M - 1] for j in range(M))
assert abs(slope / (2 * T) - direct) < 1e-6 * max(1, abs(direct))

# Split of the difference between projected GW and local GW.
W_loc_c = Wc[:, 0, 0, 0, 0]
S_wloc = -T * np.sum(G_shift[:, 0, 0] * W_loc_c)
screen_part = S_wloc - S_dc
mixed_part = S_gw[0, 0] - S_wloc

# Density-density interaction: separate 3x3 site calculation.
v_dd = interaction(U_site, V_dp, V_pp, 0.0)
idx = [0, 4, 8]
P_site = P[:, idx][:, :, idx]
v_site = v_dd.reshape(9, 9)[np.ix_(idx, idx)]
W_site = np.linalg.inv(np.linalg.inv(v_site) - P_site)
S_site = -T * np.sum(G_shift[:, 0, 0] * (W_site[:, 0, 0] - v_site[0, 0]))
S_dd = gw_corr(screened_corr(v_dd))[0, 0]
assert abs(S_site - S_dd) < 1e-9

# Order at which projected and local GW begin to differ.
v_on = interaction(U_site, 0, 0, 0)


def difference(lam, v):
    return gw_corr(screened_corr(lam * v))[0, 0] - local_gw_corr(lam * U)


lam = 2e-3
D_on, D_on2 = difference(lam, v_on), difference(lam / 2, v_on)
D_v, D_v2 = difference(lam, v_dd), difference(lam / 2, v_dd)
order_on = np.log2(abs(D_on / D_on2))
order_v = np.log2(abs(D_v / D_v2))
W3 = U**2 * sum(P_site[:, 0, j] * U_site[j] * P_site[:, j, 0] for j in (1, 2))
lead = -T * np.sum(G_shift[:, 0, 0] * W3)
assert abs(D_on2 / (lam / 2)**3 / lead - 1) < 0.03
assert abs(order_on - 3) < 0.03 and abs(order_v - 2) < 0.03

# ---------- exact diagonalization ----------
I2, Z2, a2 = np.eye(2), np.diag([1.0, -1.0]), np.array([[0.0, 1.0], [0.0, 0.0]])


def annihilator(mode):
    out = np.eye(1)
    for m in range(6):
        out = np.kron(out, Z2 if m < mode else (a2 if m == mode else I2))
    return out


c = [annihilator(m) for m in range(6)]
E_op = np.array([[sum(c[2 * p + s].T @ c[2 * q + s] for s in (0, 1))
                  for q in range(3)] for p in range(3)])
N_op = sum(E_op[p, p] for p in range(3))


def many_body_interaction(v):
    out = np.zeros((64, 64))
    for p, q, r, s in np.argwhere(v != 0):
        term = E_op[p, q] @ E_op[r, s]
        if q == r:
            term = term - E_op[p, s]
        out += 0.5 * v[p, q, r, s] * term
    return out


H_full, H_imp = many_body_interaction(v_full), many_body_interaction(v_imp)


def thermal(one_body, H_int):
    E, Q = np.linalg.eigh(np.einsum('pq,pqij->ij', one_body, E_op) + H_int)
    weight = np.exp(-beta * (E - E[0]))
    return E, Q, weight / weight.sum()


def solve(one_body, H_int):
    """Density matrix per spin and self-energy function."""
    E, Q, wgt = thermal(one_body, H_int)
    dm = 0.5 * np.einsum('pqij,ik,jk,k->pq', E_op, Q, Q, wgt, optimize=True)
    amp = np.array([Q.T @ c[2 * p] @ Q for p in range(3)])

    def sigma(z):
        kern = (wgt[:, None] + wgt[None, :]) / (z + E[:, None] - E[None, :])
        g = np.einsum('pmn,qmn,mn->pq', amp, amp, kern, optimize=True)
        return z * np.eye(3) - one_body - np.linalg.inv(g)
    return dm, sigma


def solve_fixed_number(one_body, H_int):
    def excess(m):
        _, Q, wgt = thermal(one_body - m * np.eye(3), H_int)
        return np.einsum('ik,ij,jk,k->', Q, N_op, Q, wgt, optimize=True) - n_elec
    m = brentq(excess, -40, 40)
    return solve(one_body - m * np.eye(3), H_int)


# Full coupling: exact model and embedded models.
dm_ex, sig_ex = solve_fixed_number(h, H_full)
h_right, h_proj = F.copy(), F.copy()
h_right[0, 0] -= hf_dc
h_proj[0, 0] -= hf_proj
dm_r, sig_r = solve_fixed_number(h_right, H_imp)
dm_p, sig_p = solve_fixed_number(h_proj, H_imp)
z_inf = 1e4j
lim_ex, lim_r = sig_ex(z_inf).real, sig_r(z_inf).real
assert abs(lim_ex - hf_self_energy(dm_ex, v_full)).max() < 1e-4
assert abs(lim_r[0, 0] - U * dm_r[0, 0]) < 1e-4
n_ex, n_r, n_p = 2 * dm_ex[0, 0], 2 * dm_r[0, 0], 2 * dm_p[0, 0]
assert abs(n_r - n_ex) < abs(n_p - n_ex)
c_ex = (sig_ex(z0) - hf_self_energy(dm_ex, v_full))[0, 0]
c_imp = sig_r(z0)[0, 0] - U * dm_r[0, 0]
c_right = c_imp + S_gw[0, 0] - S_dc


# Weak coupling: second-order coefficients about the Hartree-Fock propagator.
def second_order_exact(v, H_int, lam=5e-4):
    total = 0
    for s in (lam, -lam):
        dm, sig = solve(F_mu, s * H_int)
        total = total + sig(z0) - hf_self_energy(dm, s * v)
    return total / (2 * lam**2)


fa, fb, fc = f[:, None, None], f[None, :, None], f[None, None, :]
e3 = e[:, None, None] + e[None, :, None] - e[None, None, :]
triple = -((1 - fa) * (1 - fb) * fc + fa * fb * (1 - fc)) / (z0 - e3)
K = np.einsum('rx,sx,by,cy,dz,az,xyz->rsbcda', C, C, C, C, C, C, triple,
              optimize=True)


def ring2(v):
    return -2 * np.einsum('rsbcda,prab,cdsq->pq', K, v, v, optimize=True)


def exch2(v):
    return np.einsum('rsbcda,prab,sdcq->pq', K, v, v, optimize=True)


S2_lat = second_order_exact(v_full, H_full)
S2_imp = second_order_exact(v_imp, H_imp)
scale = abs(S2_lat).max()
assert abs(S2_lat - ring2(v_full) - exch2(v_full)).max() < 2e-3 * scale
assert abs(S2_imp - ring2(v_imp) - exch2(v_imp)).max() < 2e-3 * scale
small = 1e-4
gw2 = gw_corr(screened_corr(small * v_full)) / small**2
assert abs(gw2 - ring2(v_full)).max() < 5e-3 * abs(gw2).max()
S2_right = ring2(v_full) + S2_imp - ring2(v_imp)
missing = exch2(v_full) - exch2(v_imp)
assert abs(S2_lat - S2_right - missing).max() < 4e-3 * scale


def show(label, val, unit='eV'):
    if np.iscomplexobj(val):
        print(f'{label}: {val.real:.4f} {val.imag:+.4f}i {unit}')
    else:
        print(f'{label}: {val:.4f} {unit}')


print('INPUT (eV): T =', T, ' electrons =', n_elec)
print('one-body h rows:', h.tolist())
print('onsite U (d,p1,p2):', U_site.tolist())
print('V_dp, V_pp, X_dp:', V_dp, V_pp, X_dp)
show('lowest Matsubara frequency w0', w0)
print('HARTREE-FOCK')
print('HF levels minus mu (eV):', np.round(e, 4).tolist())
print('HF occupations d,p1,p2:', np.round(2 * np.diag(rho), 4).tolist())
show('projected HF self-energy on d', hf_proj)
show('HF double counting U*rho_dd', hf_dc)
show('difference', hf_proj - hf_dc)
show('  Hartree field of ligands', hartree_out)
show('  exchange with ligands', exchange_out)
print('GW, correlation part on d at i*w0')
show('P_imp at zero frequency', P[N_NU, 0, 0].real, '1/eV')
show('W_imp at zero frequency', (U / (1 - U * P[N_NU, 0, 0])).real)
show('W_loc of lattice at zero frequency', U + W_loc_c[N_NU].real)
show('projected GW', S_gw[0, 0])
show('local GW (double counting)', S_dc)
show('difference', S_gw[0, 0] - S_dc)
show('  screening by ligands', screen_part)
show('  mixed orbital products', mixed_part)
show('local GW Hartree term 2*U*rho_dd', 2 * U * rho[0, 0])
show('local GW Fock term -U*rho_dd', -U * rho[0, 0])
print(f'frequency cutoff change, half to full: {cut_error:.1e} eV')
print(f'order of difference, onsite only: {order_on:.3f}')
print(f'order of difference, with intersite V: {order_v:.3f}')
print('SECOND ORDER on d at i*w0, HF propagator')
show('exact diagonalization', S2_lat[0, 0])
show('GW + impurity - local GW', S2_right[0, 0])
show('GW + impurity - projected GW', S2_imp[0, 0])
show('missing nonlocal exchange', missing[0, 0])
show('nonlocal rings lost by projection', (ring2(v_full) - ring2(v_imp))[0, 0])
print('FULL COUPLING')
show('exact high-frequency self-energy on d', lim_ex[0, 0])
show('HF formula with exact density', hf_self_energy(dm_ex, v_full)[0, 0])
show('impurity high-frequency self-energy', lim_r[0, 0])
show('U*rho_dd of impurity', U * dm_r[0, 0])
show('d occupation, exact', n_ex, 'electrons')
show('d occupation, HF', 2 * rho[0, 0], 'electrons')
show('d occupation, HF+imp, correct DC', n_r, 'electrons')
show('d occupation, HF+imp, projected DC', n_p, 'electrons')
show('correlation self-energy, exact', c_ex)
show('same, impurity alone (HF DC correct, GW part projected)', c_imp)
show('same, GW + impurity - local GW', c_right)
print('all good')
```

Printed output:

```
INPUT (eV): T = 0.1  electrons = 4
one-body h rows: [[-1.0, -1.0, -0.8], [-1.0, 0.0, 0.3], [-0.8, 0.3, 0.5]]
onsite U (d,p1,p2): [4.0, 2.0, 2.0]
V_dp, V_pp, X_dp: 1.0 0.5 0.2
lowest Matsubara frequency w0: 0.3142 eV
HARTREE-FOCK
HF levels minus mu (eV): [-1.9332, -1.1017, 1.1016]
HF occupations d,p1,p2: [1.038, 1.5261, 1.4359]
projected HF self-energy on d: 4.7418 eV
HF double counting U*rho_dd: 2.0759 eV
difference: 2.6658 eV
  Hartree field of ligands: 2.9620 eV
  exchange with ligands: -0.2962 eV
GW, correlation part on d at i*w0
P_imp at zero frequency: -0.3444 1/eV
W_imp at zero frequency: 1.6825 eV
W_loc of lattice at zero frequency: 2.5436 eV
projected GW: -0.0119 -0.0306i eV
local GW (double counting): -0.0193 -0.0465i eV
difference: 0.0074 +0.0159i eV
  screening by ligands: 0.0061 +0.0165i eV
  mixed orbital products: 0.0013 -0.0006i eV
local GW Hartree term 2*U*rho_dd: 4.1519 eV
local GW Fock term -U*rho_dd: -2.0759 eV
frequency cutoff change, half to full: 5.2e-09 eV
order of difference, onsite only: 2.995
order of difference, with intersite V: 1.997
SECOND ORDER on d at i*w0, HF propagator
exact diagonalization: -0.0212 -0.0383i eV
GW + impurity - local GW: -0.0031 -0.0098i eV
GW + impurity - projected GW: -0.0393 -0.0668i eV
missing nonlocal exchange: -0.0181 -0.0285i eV
nonlocal rings lost by projection: 0.0362 +0.0570i eV
FULL COUPLING
exact high-frequency self-energy on d: 4.7627 eV
HF formula with exact density: 4.7627 eV
impurity high-frequency self-energy: 2.0626 eV
U*rho_dd of impurity: 2.0626 eV
d occupation, exact: 1.0570 electrons
d occupation, HF: 1.0380 electrons
d occupation, HF+imp, correct DC: 1.0313 electrons
d occupation, HF+imp, projected DC: 1.4880 electrons
correlation self-energy, exact: -0.0132 -0.0486i eV
same, impurity alone (HF DC correct, GW part projected): -0.0234 -0.0666i eV
same, GW + impurity - local GW: -0.0160 -0.0507i eV
all good
```
